# Effective field across a triangular field spike in a GaN transistor

**Question**

I am estimating impact ionization at the drain-side gate edge of a GaN transistor. The field there has a narrow spike, and I have been told to use an effective field $F$ instead of the local field $f$, with

$$
\lambda\frac{dF}{dx}+F=f(x).
$$

My spike is a triangle on a uniform background: it rises linearly by $h$ over a length $a$, then falls back over a length $b$. I have to show that $F$ peaks lower than $f$ and further downstream.

On the rise I get a sensible solution. On the fall I kept the linear particular solution and dropped the exponential, thinking of it as a transient. That makes $F$ jump at the corner and puts it above the local peak, which cannot be right. What fixes the exponential, and where is the maximum? Is the shift simply $\lambda$? I would also like to know where the equation comes from and how far to trust it. My rough numbers are a background of 0.5 MV/cm, $h=2.5$ MV/cm, $a=10$ nm, $b=20$ nm, a velocity of $1.5\times10^7$ cm/s and an energy relaxation time of 0.08 ps.

**Answer**

The exponential on the fall is fixed by continuity at the corner. It carries the memory of the rise, and over a spike this short it has no time to die out. It helps to derive the equation first, because that also shows what $\lambda$ contains.

**Where the equation comes from**

I use atomic units in the algebra, so the electron charge has magnitude one. Electrons move towards $+x$, and $f>0$ is the magnitude of the field, equal to the force along their motion. Let $\Theta$ be the electron temperature in energy units, $\Theta_0$ that of the lattice, $n$ the density, $v$ the drift velocity and $\tau$ the energy relaxation time.

Assume steady one-dimensional flow with constant flux $nv$, a parabolic band, negligible drift kinetic energy and no heat conduction. Each electron carries thermal energy $\tfrac32\Theta$, and the pressure does work $\Theta$ per electron transported, so the energy flux is $\tfrac52 nv\Theta$. The field supplies $nvf$ per unit volume and time, and the lattice removes $\tfrac32n(\Theta-\Theta_0)/\tau$. Dividing the balance by $nv$ gives

$$
\frac52\frac{d\Theta}{dx}=f-\frac32\,\frac{\Theta-\Theta_0}{v\tau}.
$$

Take $v\tau$ constant and define

$$
\lambda=\frac53v\tau,\qquad F=\frac{5(\Theta-\Theta_0)}{2\lambda}.
$$

Then $\Theta-\Theta_0=\tfrac25\lambda F$. The left side of the balance becomes $\lambda F'$, and the loss term becomes $\tfrac32\cdot\tfrac25\lambda F/(v\tau)=F$. The result is $\lambda F'+F=f$. In a uniform field, once the electrons have settled, $F'=0$ and $F=f$. So $F$ is the uniform field that would produce the local electron temperature.

**The rise**

Put the start of the spike at $x=0$. Write $f=f_b+g$ and $F=f_b+G$, where $f_b$ is the background. Since $f_b$ is constant, $\lambda G'+G=g$.

Upstream, $g=0$ and $G=Ke^{-x/\lambda}$. This grows without limit as $x\to-\infty$ unless $K=0$. Hence $G(0)=0$. This is the one place where boundedness removes an exponential.

On $0\le x\le a$ we have $g=hx/a$. Multiplying the equation by $e^{x/\lambda}/\lambda$ makes its left side the derivative of $Ge^{x/\lambda}$, so

$$
G(x)=\frac{h}{a\lambda}e^{-x/\lambda}\int_0^x y\,e^{y/\lambda}\,dy .
$$

Integration by parts gives $\lambda xe^{x/\lambda}-\lambda^2(e^{x/\lambda}-1)$ for the integral. Therefore

$$
G(x)=\frac ha\left[x-\lambda\left(1-e^{-x/\lambda}\right)\right],\qquad
G'(x)=\frac ha\left(1-e^{-x/\lambda}\right).
$$

The slope is positive for every $0<x\le a$. At the corner the local field has reached its peak, but $F$ is still rising. Because $f$ is continuous there, the differential equation makes $F'$ continuous too, so $F$ goes on rising for some distance beyond the corner.

**The fall**

Let $s=x-a$ and $q=1-e^{-a/\lambda}$. For $0\le s\le b$, $g=h(1-s/b)$. Try a linear particular solution $p_0+p_1s$:

$$
\lambda p_1+p_0+p_1s=h-\frac{h}{b}s
\quad\Rightarrow\quad
p_1=-\frac hb,\qquad p_0=h\left(1+\frac\lambda b\right).
$$

This is the solution you kept. At $s=0$ it lies above the local peak by $h\lambda/b$, which is the contradiction you found. The full solution is

$$
G=h\left(1-\frac sb+\frac\lambda b\right)+Ce^{-s/\lambda}.
$$

The rise ends at $G=h-h\lambda q/a$. Equating the two expressions at $s=0$ gives

$$
C=h-\frac{h\lambda q}{a}-h-\frac{h\lambda}{b}
=-h\lambda\left(\frac qa+\frac1b\right).
$$

**The maximum**

Differentiate on the fall:

$$
G'=-\frac hb+h\left(\frac qa+\frac1b\right)e^{-s/\lambda}.
$$

This slope decreases steadily with $s$, so it has at most one zero. Setting it to zero and multiplying by $b/h$ gives $e^{s/\lambda}=1+bq/a$, or

$$
\boxed{\,s_*=\lambda\ln\left[1+\frac ba\left(1-e^{-a/\lambda}\right)\right]\,}
$$

We must check that this point lies on the fall. For positive arguments $\ln(1+y)<y$ and $1-e^{-u}<u$, so

$$
0<s_*<\lambda\frac ba\left(1-e^{-a/\lambda}\right)<\lambda\frac ba\,\frac a\lambda=b .
$$

Beyond the spike $g=0$, and $G$ decays exponentially from a positive value. The maximum is therefore unique.

Its height needs no substitution into the long expression. At the maximum $F'=0$, so the original equation gives $F=f$: the effective curve peaks where it crosses the falling local curve. Hence

$$
\boxed{\,F_{\max}=f_b+h\left(1-\frac{s_*}{b}\right)<f_b+h\,}
$$

Both requested statements follow from $0<s_*<b$.

**Is the shift equal to $\lambda$?**

In general it is not. What moves by $\lambda$ is the centroid of the excess field. Integrate $\lambda G'+G=g$ over all $x$. Since $G$ vanishes at both ends, $\int G\,dx=\int g\,dx$, so the areas are equal. Now multiply by $x$ first. Integration by parts turns $\int\lambda xG'\,dx$ into $-\lambda\int G\,dx$, and so

$$
\frac{\int xG\,dx}{\int G\,dx}=\frac{\int xg\,dx}{\int g\,dx}+\lambda .
$$

The peak shift depends on the shape as well, as three limits show.

*Very narrow spike, $a,b\ll\lambda$.* To second order, $bq/a\simeq b/\lambda-ab/(2\lambda^2)$. With $\ln(1+y)\simeq y-y^2/2$,

$$
s_*\simeq b\left[1-\frac{a+b}{2\lambda}\right],\qquad
F_{\max}-f_b\simeq\frac{h(a+b)}{2\lambda}.
$$

The peak sits near the end of the spike. To leading order its excess height is the spike area divided by $\lambda$.

*Wide spike, $a,b\gg\lambda$.* Here $q\to1$ and $s_*\to\lambda\ln(1+b/a)$. The peak is lowered by $h s_*/b$, which is small compared with $h$ at fixed $b/a$, and the local field becomes a good approximation to $F$. The ionization integral depends exponentially on the field, so at tolerances of several per cent or more it needs a wider spike before the local field can be used. With your spike widened ten times and the coefficients given below, the peak of $F$ is 9 per cent below the local peak but the integral is 29 per cent below the local one. For much wider spikes the integral converges faster than the peak, because a pure shift leaves it unchanged; at a hundred times the width the differences are 0.9 and 0.5 per cent.

*Abrupt trailing edge, $b\to0$ at fixed $a$.* Now $s_*\to0$, but $s_*/b\to\lambda q/a$, so the peak stays lower by $h\lambda q/a$. A lower peak can thus occur with a vanishing shift.

**Your numbers**

The velocity is 150 nm/ps, so

$$
\lambda=\frac53(150)(0.08)=20\ \text{nm}.
$$

Then $q=1-e^{-0.5}=0.3935$, and

$$
s_*=20\ln(1+2\times0.3935)=20\times0.5805=11.6\ \text{nm},
$$

$$
F_{\max}=0.5+2.5\left(1-\frac{11.61}{20}\right)=1.55\ \text{MV/cm}.
$$

In other units, the shift is 116 angstrom and the effective peak is 0.0155 eV/angstrom. The local peak is 3.0 MV/cm, so the effective peak is 0.52 of it.

At the corner, where the local field is greatest, $F$ is only 1.03 MV/cm. At the end of the spike the local field is back at 0.50 MV/cm, but $F$ is still 1.36 MV/cm. One relaxation length later it has fallen to 0.82 MV/cm.

Neither simple limit serves here. The very-narrow formula would give a peak of 2.38 MV/cm, and the wide formula a shift of 22 nm. Your spike is 30 nm long in total, comparable with $\lambda$, so use the full expressions.

To convert $F$ to an electron temperature, note that 1 MV/cm exerts a force of 0.1 eV/nm. With the lattice at 300 K,

$$
\Theta=0.026+0.4(20)(0.1549)=1.27\ \text{eV},
$$

and the mean thermal energy $\tfrac32\Theta$ is 1.9 eV.

**What this does to impact ionization**

Take the common form $\alpha=A\exp(-B/\text{field})$, with rough GaN-like values $A=2\times10^7$ cm$^{-1}$ and $B=23$ MV/cm. At the local peak the exponent is $-23/3.0=-7.7$; at the effective peak it is $-23/1.55$, about $-15$. Integrating $\alpha$ along the path with the trapezoidal rule gives $3.6\times10^{-3}$ for the local field and $7.0\times10^{-6}$ for the effective field. Halving the peak field has cut the estimate by a factor of about 500. This factor does not depend on $A$ but is very sensitive to $B$, for which published GaN fits differ widely: it is about 36 for $B=14$ MV/cm and about $1.4\times10^4$ for $B=34$ MV/cm.

Treat that factor as a result of this closure, not as a measured property of GaN. The gap is roughly 3.4 eV, above the mean energy of 1.9 eV, so ionization depends on the upper part of the energy distribution. A parabolic-band Maxwellian at $\Theta=1.27$ eV would put about 15 per cent of the electrons above the gap energy, so this $\Theta$ should be read as a bookkeeping measure of heating, not as the true shape of the distribution. Two electron populations with the same mean energy need not have the same tail. An electron also needs some distance to gain the threshold energy, and this dead space is not resolved here. The potential energy drop across your spike, background included, is 5.25 eV, so energy conservation alone does not forbid ionization within it. The effective-field integral is an estimate, not a bound.

**How far to trust it for a real device**

Your velocity, relaxation time and fields are plausible rough values for hot electrons in GaN, but the spike's shape depends on the gate edge, the field plates and the bias. Real devices also break the assumptions of constant $v\tau$, a parabolic band and no heat conduction. Here are rough estimates for heat conduction, a higher velocity and a different band shape, with your field profile held fixed. A $v\tau$ that varies along the path is not treated.

*Heat conduction.* This adds $-\kappa\,d\Theta/dx$ to the energy flux. For a constant momentum relaxation time, $\kappa=\tfrac52nD$, with $D=\mu\Theta$. Estimating the mobility as $\mu=v/F$ gives $D/v=\Theta/F\equiv\ell$. With $\ell$ held constant, the equation becomes

$$
-\ell\lambda F''+\lambda F'+F=f .
$$

At the effective peak $\ell=1.265/0.1549=8.2$ nm, which is not small beside 20 nm. A finite-difference solution with this value gives a shift of 8.0 nm and a peak of 1.33 MV/cm. Both conclusions survive in this case, but the peak no longer lies on the local curve: there $F''<0$, so $F=f+\ell\lambda F''<f$. The ionization integral drops to $7\times10^{-7}$.

*Velocity overshoot.* As a crude model, double $v$ everywhere at fixed $\tau$. Then $\lambda=40$ nm, the shift is 14.7 nm and $F$ peaks at 1.17 MV/cm. The electrons are nevertheless hotter, because $\Theta-\Theta_0=\tfrac25\lambda F$ rises from 1.24 to 1.87 eV. If $\alpha$ was measured in uniform fields at the ordinary velocity, it needs the field that gives this temperature at that velocity, which is 2.34 MV/cm. The exponent at the peak is then about $-10$ instead of $-15$, so overshoot raises the ionization estimate. This model overstates the effect, because it also doubles the heating in the uniform background, where there is no overshoot. Doubling $v$ only inside the spike gives 1.66 eV and 2.07 MV/cm. Faster electrons also ionize less per unit length at the same temperature, here by up to a factor of two. Across these variants the integral lies between about $2\times10^{-4}$ and $2\times10^{-3}$, still well above $7\times10^{-6}$. Putting 1.17 MV/cm into $\alpha$ would give an integral of $6\times10^{-8}$, a spurious decrease.

*Nonparabolic band.* In the extreme of a linear band, the thermal energy is $3\Theta$ and the energy flux per electron is $4\Theta$. The same derivation gives $\lambda=\tfrac43v\tau=16$ nm, with $F=4(\Theta-\Theta_0)/\lambda$. The shift is then 10.5 nm, the peak 1.69 MV/cm and the integral $2.3\times10^{-5}$.

Heat conduction and the linear band change the peak of $F$ by less than 15 per cent, but their ionization integrals differ by a factor of more than 30. A doubled velocity raises the field to be used in $\alpha$ by a third to a half, still below the local peak. The lower, displaced peak is therefore much better supported than any particular ionization number.

Transfer to higher conduction-band valleys is likely to be large at these electron energies, and it is not estimated here. Reported valley separations in GaN are roughly 0.9 to 2 eV, and a Maxwellian at $\Theta=1.27$ eV has 70 per cent of its electrons above 0.9 eV and 39 per cent above 1.9 eV, so the single-valley balance is outside its range near the peak and $v\tau$ must be treated as a fitted quantity. Three other corrections to the energy balance are smaller. With an electron mass of 0.2 free-electron masses, the drift energy is 0.013 eV, or 0.05 eV at doubled velocity. Even the local-field integral times the gap gives a pair-creation loss of only 0.012 eV per electron. Heating the lattice to 450 K raises $\Theta_0$ from 0.026 to 0.039 eV; any accompanying change in $v\tau$ must be put into $\lambda$ separately.

Interband tunnelling is strongly suppressed. For a uniform field the two-band exponent is $\pi\sqrt{m_r}\,E_g^{3/2}/(2f)$, where $E_g$ is the gap and $m_r$ the reduced mass. The hole mass that belongs here is that of the light valence band coupled to the conduction band. For light-hole masses from 0.15 to 0.33 free-electron masses the exponent at your local peak field is about 35 to 42 (a hole mass of one would give 49). Because the field falls away from the peak over the tunnelling length, the best path through the spike raises these values by about a fifth, and the tunnelling probability contains a factor of order $e^{-40}$ or smaller.
